# Line positions from short dipole signals by Padé approximants: test program

```python
"""
Line positions from short dipole signals by Pade approximants.

Result under test: a signal c_n = sum_k w_k u_k**n, u_k = exp(-i E_k tau/hbar),
with K lines in one known alias window of width h/tau is inverted exactly
by 2K noiseless samples, however close the lines.
Noise is amplified by 1/splitting**2 for a close pair, and a flat continuum
sampled from n = 1 on is turned into K false damped lines at Gauss-Legendre
nodes on a chord.

Symbols: E_k line energy (eV), w_k weight, tau sample spacing (fs),
gamma amplitude damping (eV), sigma rms complex noise per sample,
phi = band width * tau / (2 hbar).
"""
import numpy as np
from scipy.constants import hbar, e
from scipy.interpolate import pade
from scipy.linalg import expm

HBAR = hbar / e * 1e15            # eV fs
PLANCK = 2 * np.pi * HBAR         # eV fs
tau = 10.0                        # fs
E_ref = 2.0                       # eV, centre of the alias window


def hankel_pair(samples):
    """Hankel matrices of the samples; leading axes are independent trials."""
    K = samples.shape[-1] // 2
    index = np.add.outer(np.arange(K), np.arange(K))
    return samples[..., index], samples[..., index + 1]


def invert(samples):
    """Poles and weights of 2K samples, sorted by energy."""
    U0, U1 = hankel_pair(samples)
    u = np.linalg.eigvals(np.linalg.solve(U0, U1))
    u = u[np.argsort(-np.angle(u))]
    K = len(u)
    w = np.linalg.solve(np.vander(u, K, increasing=True).T, samples[:K])
    return u, w


def energy(u):
    return -HBAR * np.angle(u) / tau


def damping(u):
    return -HBAR * np.log(np.abs(u)) / tau


# ---------- exciton ring: two bright lines among twelve states ----------
sites, site_energy, transfer = 12, 2.03, 0.005
H = site_energy * np.eye(sites)
for i in range(sites):
    j = (i + 1) % sites
    H[i, j] = H[j, i] = transfer
dipole = np.where(np.arange(sites) % 2 == 0, 1.0, 0.2)
dipole /= np.linalg.norm(dipole)

levels, states = np.linalg.eigh(H)
strengths = (states.T @ dipole) ** 2
bright = strengths > 1e-10
E_true, w_true = levels[bright], strengths[bright]
assert len(E_true) == 2
split = E_true[1] - E_true[0]

step = expm(-1j * (H - E_ref * np.eye(sites)) * tau / HBAR)
psi, signal = dipole.astype(complex), []
for n in range(80):
    signal.append(dipole @ psi)
    psi = step @ psi
signal = np.array(signal)

u_fit, w_fit = invert(signal[:4])
E_fit = E_ref + energy(u_fit)
assert np.allclose(E_fit, E_true, atol=1e-10)
assert np.allclose(w_fit, w_true, atol=1e-9)

# Pade denominator obtained by a separate routine
numerator, denominator = pade(signal[:4], 2)
u_pade = 1 / denominator.roots
u_pade = u_pade[np.argsort(-np.angle(u_pade))]
assert np.allclose(u_pade, u_fit, atol=1e-10)

# the rank of a larger Hankel matrix counts the bright lines
big, _ = hankel_pair(signal[:8])
singular = np.linalg.svd(big, compute_uv=False)
assert singular[2] / singular[0] < 1e-12 < singular[1] / singular[0]
U0, _ = hankel_pair(signal[:4])
u_true = np.exp(-1j * (E_true - E_ref) * tau / HBAR)
assert np.isclose(np.linalg.det(U0),
                  np.prod(w_true) * (u_true[0] - u_true[1]) ** 2, atol=1e-12)
small_singular = np.linalg.svd(U0, compute_uv=False)[1]

# ---------- real dipole after a weak kick ----------
kick = 1e-3
H_full = np.zeros((sites + 1, sites + 1))
H_full[1:, 1:] = H
D = np.zeros_like(H_full)
D[0, 1:] = D[1:, 0] = dipole
state = expm(1j * kick * D)[:, 0]
step_full = expm(-1j * H_full * tau / HBAR)
real_dipole = []
for n in range(8):
    real_dipole.append(np.vdot(state, D @ state).real)
    state = step_full @ state
real_dipole = np.array(real_dipole)
times = tau * np.arange(8)
linear = 2 * kick * np.sin(np.outer(times, E_true) / HBAR) @ w_true
assert np.allclose(real_dipole, linear, atol=1e-5 * kick)
u_real, w_real = invert(real_dipole.astype(complex))
E_real = E_ref + energy(u_real * np.exp(1j * E_ref * tau / HBAR))
E_physical = np.sort(E_real[w_real.imag > 0])
E_mirror = np.sort(E_real[w_real.imag < 0])
assert len(E_physical) == 2
assert np.allclose(E_physical, E_true, atol=1e-7)

# ---------- Fourier sum of the same signal ----------
grid = np.linspace(E_true.mean() - split, E_true.mean() + split, 801)


def fourier_maxima(N):
    phase = np.exp(1j * np.outer(grid - E_ref, np.arange(N)) * tau / HBAR)
    size = np.abs(phase @ signal[:N])
    top = (size[1:-1] > size[:-2]) & (size[1:-1] > size[2:])
    return grid[1:-1][top]


peaks_short = fourier_maxima(4)
assert len(peaks_short) == 1
N_fourier = next(N for N in range(4, 81) if len(fourier_maxima(N)) >= 2)
assert N_fourier > 8

# ---------- noise ----------


def pencil_error(E, w, k):
    """First-order rms energy error of line k per unit noise, 2K samples."""
    u = np.exp(-1j * E * tau / HBAR)
    others = np.delete(u, k)
    q = np.poly(others) / np.prod(u[k] - others)
    g = np.polymul([1, -u[k]], np.polymul(q, q))
    return HBAR * np.linalg.norm(g) / (np.sqrt(2) * tau * abs(w[k]))


def least_squares_error(E, w, t):
    """Linearized least squares, energies, dampings and weights all free."""
    wave = np.exp(-1j * np.outer(t, E) / HBAR)
    slope = -1j * t[:, None] / HBAR * wave * w
    inverse = np.linalg.pinv(np.hstack([wave, slope]))
    return np.linalg.norm(inverse[len(E):], axis=1) / np.sqrt(2)


rel = E_true - E_ref
gain = np.array([pencil_error(rel, w_true, k) for k in range(2)])
assert np.allclose(gain, least_squares_error(rel, w_true, tau * np.arange(4)),
                   rtol=1e-6)
E3, w3 = np.array([-0.03, 0.02, 0.07]), np.array([0.5, 0.3, 0.2])
gain3 = [pencil_error(E3, w3, k) for k in range(3)]
assert np.allclose(gain3, least_squares_error(E3, w3, tau * np.arange(6)),
                   rtol=1e-6)
theta = split * tau / HBAR
gain_close = np.sqrt(10) * HBAR / tau / (w_true * theta ** 2)
assert np.allclose(gain_close, gain, rtol=0.05)

t_dense = np.arange(31.0)         # fs, same 30 fs duration
gain_dense = least_squares_error(rel, w_true, t_dense)
half_pair = rel.mean() + np.array([-0.25, 0.25]) * split
dense_ratio = least_squares_error(half_pair, w_true, t_dense) / gain_dense
assert np.all((dense_ratio > 3.7) & (dense_ratio < 4.3))
assert np.all(gain_dense < gain)

rng = np.random.default_rng(7)
trials = 4000
noise = rng.normal(size=(trials, 4)) + 1j * rng.normal(size=(trials, 4))
noise /= np.sqrt(2)


def noisy_lines(sigma):
    A, B = hankel_pair(signal[:4] + sigma * noise)
    found = np.sort(energy(np.linalg.eigvals(np.linalg.solve(A, B))), axis=1)
    error = found - rel
    success = np.mean(np.all(np.abs(error) < split / 2, axis=1))
    return np.sqrt(np.mean(error ** 2, axis=0)), success


sigma_low, sigma_high = 1e-4, 1e-2
rms_low, success_low = noisy_lines(sigma_low)
_, success_high = noisy_lines(sigma_high)
# 4000 trials leave a statistical error near one percent
assert np.allclose(rms_low, sigma_low * gain, rtol=0.06)
assert success_low > 0.99 and success_high < 0.5

# ---------- flat continuum, and one exciton below it ----------
width, E_bound = 0.1, -0.08       # eV, relative to E_ref
phi = width * tau / (2 * HBAR)
x_band, w_band = np.polynomial.legendre.leggauss(200)
u_bound = np.exp(-1j * E_bound * tau / HBAR)
false_lines, bound_error = {}, {}
for K in (3, 6):
    n = np.arange(1, 2 * K + 1)
    band = np.exp(-1j * np.outer(n, x_band * width / 2) * tau / HBAR)
    band = band @ w_band / 2
    u, w = invert(band)
    x, omega = np.polynomial.legendre.leggauss(K)
    assert np.allclose(u, np.cos(phi) - 1j * x * np.sin(phi), atol=1e-6)
    assert np.allclose(w, np.sin(phi) / phi * omega / 2, atol=1e-6)
    assert np.allclose(energy(u), HBAR / tau * np.arctan(x * np.tan(phi)),
                       atol=1e-6)
    gam = -HBAR / (2 * tau) * np.log(np.cos(phi) ** 2
                                     + (x * np.sin(phi)) ** 2)
    assert np.allclose(damping(u), gam, atol=1e-6)
    false_lines[K] = (E_ref + energy(u), damping(u))
    u_mix, _ = invert(0.5 * band + 0.5 * u_bound ** n)
    bound_error[K] = HBAR / tau * np.min(np.abs(u_mix - u_bound))
assert bound_error[6] < bound_error[3] / 10


def row(values, digits=4):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"sites {sites}, site energy {site_energy} eV, transfer {transfer} eV")
print(f"sample spacing {tau:.1f} fs, reference energy {E_ref:.2f} eV")
print(f"alias window h/tau: {PLANCK / tau:.4f} eV")
print(f"signal duration, 4 samples: {3 * tau:.1f} fs")
print(f"Fourier width h/T: {PLANCK / (3 * tau):.4f} eV")
print("true bright energies (eV):", row(E_true, 6))
print("true weights:", row(w_true))
print(f"splitting: {split:.4f} eV")
print(f"Fourier width / splitting: {PLANCK / (3 * tau) / split:.2f}")
for k in range(4):
    print(f"sample c_{k}: {signal[k].real:.6f} {signal[k].imag:+.6f}i")
print("Pade energies, 4 samples (eV):", row(E_fit, 6))
print("Pade weights:", row(w_fit.real))
print(f"largest energy error: {np.max(np.abs(E_fit - E_true)):.1e} eV")
print("4x4 Hankel singular values:", " ".join(f"{s:.1e}" for s in singular))
print("real dipole, 8 samples, lines (eV):", row(E_physical, 6))
print("real dipole, mirror images (eV):", row(E_mirror, 6))
print("Fourier maximum, 4 samples (eV):", row(peaks_short))
print(f"samples for two Fourier maxima within one splitting of the pair centre: {N_fourier}")
print(f"duration for two Fourier maxima within one splitting of the pair centre: {(N_fourier - 1) * tau:.0f} fs")
print(f"phase splitting delta*tau/hbar: {theta:.4f} rad")
print(f"smaller singular value of 2x2 U0: {small_singular:.5f}")
print("error per unit noise, full formula (eV):", row(gain, 3))
print("error per unit noise, close pair (eV):", row(gain_close, 3))
print("error per unit noise, 31 samples (eV):", row(gain_dense, 3))
print("31 samples, factor on halving splitting:", row(dense_ratio, 3))
print(f"low noise {sigma_low:.0e}, high noise {sigma_high:.0e}")
print(f"number of noise trials: {trials}")
print("low noise, predicted rms error (meV):", row(1e3 * sigma_low * gain, 3))
print("low noise, observed rms error (meV):", row(1e3 * rms_low, 3))
print(f"both lines within half splitting, low: {success_low:.3f}")
print(f"both lines within half splitting, high: {success_high:.3f}")
print(f"continuum width {width:.2f} eV, centre {E_ref:.2f} eV")
print(f"continuum angle phi: {phi:.4f} rad")
for K in (3, 6):
    print(f"K={K} false energies (eV):", row(false_lines[K][0]))
    print(f"K={K} false dampings (meV):", row(1e3 * false_lines[K][1], 2))
print(f"exciton below continuum: {E_ref + E_bound:.2f} eV, weight 0.5")
for K in (3, 6):
    print(f"K={K} exciton pole error: {1e3 * bound_error[K]:.2e} meV")
print("tests ok")
```

It prints:

```
sites 12, site energy 2.03 eV, transfer 0.005 eV
sample spacing 10.0 fs, reference energy 2.00 eV
alias window h/tau: 0.4136 eV
signal duration, 4 samples: 30.0 fs
Fourier width h/T: 0.1379 eV
true bright energies (eV): 2.020000 2.040000
true weights: 0.3077 0.6923
splitting: 0.0200 eV
Fourier width / splitting: 6.89
sample c_0: 1.000000 +0.000000i
sample c_1: 0.861954 -0.487360i
sample c_2: 0.493491 -0.824736i
sample c_3: 0.015627 -0.913604i
Pade energies, 4 samples (eV): 2.020000 2.040000
Pade weights: 0.3077 0.6923
largest energy error: 4.4e-16 eV
4x4 Hankel singular values: 3.6e+00 1.0e-01 2.8e-16 7.0e-17
real dipole, 8 samples, lines (eV): 2.020000 2.040000
real dipole, mirror images (eV): 2.095668 2.115668
Fourier maximum, 4 samples (eV): 2.0341
samples for two Fourier maxima within one splitting of the pair centre: 17
duration for two Fourier maxima within one splitting of the pair centre: 160 fs
phase splitting delta*tau/hbar: 0.3039 rad
smaller singular value of 2x2 U0: 0.00990
error per unit noise, full formula (eV): 7.316 3.251
error per unit noise, close pair (eV): 7.327 3.256
error per unit noise, 31 samples (eV): 3.163 1.406
31 samples, factor on halving splitting: 3.996 3.996
low noise 1e-04, high noise 1e-02
number of noise trials: 4000
low noise, predicted rms error (meV): 0.732 0.325
low noise, observed rms error (meV): 0.733 0.326
both lines within half splitting, low: 1.000
both lines within half splitting, high: 0.056
continuum width 0.10 eV, centre 2.00 eV
continuum angle phi: 0.7596 rad
K=3 false energies (eV): 1.9583 2.0000 2.0417
K=3 false dampings (meV): 6.92 21.16 6.92
K=6 false energies (eV): 1.9523 1.9631 1.9853 2.0147 2.0369 2.0477
K=6 false dampings (meV): 2.10 10.22 19.51 19.51 10.22 2.10
exciton below continuum: 1.92 eV, weight 0.5
K=3 exciton pole error: 1.03e+00 meV
K=6 exciton pole error: 2.90e-03 meV
tests ok
```
